**Equivalent time of a sharp thermal spike and the limit of faster heating**

The program examines $t_{\rm eq}=J(1/R_h+1/R_c)$, where $R_h$ and $R_c$ are the heating and cooling rates and $J$ is the integral of $D(T)/D(T_p)$ over temperature up to the peak $T_p$. It asserts that this formula and the saving $R_c/(R_h+R_c)$ agree with direct time integration of the spike. A finite-difference diffusion run through the spike is asserted to match the Gaussian profile predicted from $t_{\rm eq}$. For 250 and 80 K/s the output gives $t_{\rm eq}=0.666$ s and a saving of 24 percent for infinitely fast heating, against 38 percent for doubling the cooling rate. Differential equations for radiative cooling and fading lamps, and a heat-flow run through the wafer thickness, are compared with the corresponding integrals and formula. The saving becomes 22 percent with radiative cooling, 15 or 7 percent with lamp fade times of 0.03 or 0.10 s, and 49 percent with a threefold enhancement of diffusion that is assumed to act during heating only and to be gone at the peak for every heating rate. Material parameters are rough values in the regime of boron-implanted silicon.

## Verification by program

```python
# Result under test: a sharp spike with linear ramps has equivalent time
#   t_eq = J*(1/R_h + 1/R_c),  J = integral of D(T)/D(T_p) dT,
# so infinitely fast heating saves only the fraction R_c/(R_h + R_c).
# R_h, R_c: heating and cooling rates (K/s); T_p: peak temperature (K);
# D(T) = D_0 exp(-E/kT): diffusivity; E: activation energy (eV).
# Parameters are rough, in the regime of boron-implanted silicon wafers.
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expn

k_ev = constants.k / constants.e
T_peak, T_cold = 1320.0, 300.0
E_act, D_0 = 3.5, 1.0
R_heat, R_cool = 250.0, 80.0


def diffusivity(T):
    return D_0 * np.exp(-E_act / (k_ev * T))


def weight(T):
    return np.exp(-E_act / k_ev * (1 / T - 1 / T_peak))


def width(T_top):
    x = E_act / (k_ev * T_top)
    return T_top * np.exp(x) * expn(2, x)


def trapezoid(y, t):
    return float(np.sum((y[1:] + y[:-1]) * np.diff(t)) / 2)


def spike_time(r_h, r_c, rate=diffusivity, heating_factor=1.0):
    """Equivalent time from its definition, on a uniform time grid."""
    t_h = (T_peak - T_cold) / r_h
    t_end = t_h + (T_peak - T_cold) / r_c
    t = np.linspace(0, t_end, 400001)
    T = np.interp(t, [0, t_h, t_end], [T_cold, T_peak, T_cold])
    y = rate(T) / rate(T_peak)
    return trapezoid(y * np.where(t < t_h, heating_factor, 1.0), t)


# Sharp spike: formula against direct time integration
J = width(T_peak)
x_peak = E_act / (k_ev * T_peak)
J_lead = T_peak / x_peak
J_series = J_lead * (1 - 2 / x_peak + 6 / x_peak**2)
t_heat, t_cool = J / R_heat, J / R_cool
t_eq = t_heat + t_cool
saving = R_cool / (R_heat + R_cool)
FAST = 1e7
t_direct = spike_time(R_heat, R_cool)
saving_direct = 1 - spike_time(FAST, R_cool) / t_direct
assert abs(t_direct / t_eq - 1) < 1e-3
assert abs(saving_direct - saving) < 1e-3
assert abs(J_series / J - 1) < 2e-3
for r_h in (500.0, 1000.0, 4000.0):
    assert abs(spike_time(r_h, R_cool) / (J / r_h + t_cool) - 1) < 1e-3

# Logarithmic sensitivities by finite differences of the direct integral
step = 0.02


def log_slope(up, down):
    return np.log(up / down) / (2 * step)


sens_heat = log_slope(spike_time(R_heat * np.exp(step), R_cool),
                      spike_time(R_heat * np.exp(-step), R_cool))
sens_cool = log_slope(spike_time(R_heat, R_cool * np.exp(step)),
                      spike_time(R_heat, R_cool * np.exp(-step)))
assert abs(sens_heat + R_cool / (R_heat + R_cool)) < 2e-3
assert abs(sens_cool + R_heat / (R_heat + R_cool)) < 2e-3
double_cool = 1 - spike_time(R_heat, 2 * R_cool) / t_direct

# Diffusion equation through the spike, against a Gaussian after t_eq
h = 0.5
z = np.arange(-50, 50 + h / 2, h)
sigma0 = 5.0
profile = np.exp(-z**2 / (2 * sigma0**2))
span = 300.0
t_up, t_down = span / R_heat, span / R_cool
steps = 1500
dt = (t_up + t_down) / steps
for t_mid in (np.arange(steps) + 0.5) * dt:
    T_mid = np.interp(t_mid, [0, t_up, t_up + t_down],
                      [T_peak - span, T_peak, T_peak - span])
    a = diffusivity(T_mid) * 1e14 * dt / h**2 / 2
    rhs = profile.copy()
    rhs[1:-1] += a * (profile[2:] - 2 * profile[1:-1] + profile[:-2])
    bands = np.zeros((3, len(z)))
    bands[0, 1:], bands[1], bands[2, :-1] = -a, 1 + 2 * a, -a
    profile = solve_banded((1, 1), bands, rhs)
D_peak = diffusivity(T_peak)
variance = sigma0**2 + 2 * D_peak * 1e14 * t_eq
gauss = sigma0 / np.sqrt(variance) * np.exp(-z**2 / (2 * variance))
assert np.max(np.abs(profile - gauss)) < 1e-3
length = np.sqrt(D_peak * t_eq) * 1e7
length_floor = np.sqrt(D_peak * t_cool) * 1e7

# Hotter peak allowed by infinite heating at the same diffusion


def excess(T_new):
    dose = quad(diffusivity, T_cold, T_new, epsabs=0, limit=200)[0]
    return dose / R_cool / (D_peak * t_eq) - 1


peak_gain = brentq(excess, T_peak, T_peak + 50) - T_peak
gain_estimate = J * np.log(1 + R_cool / R_heat)
assert abs(gain_estimate / peak_gain - 1) < 0.02

# Radiative bound on cooling, with rough heat capacity and thickness
heat_cap_volume = 2.2      # J/(cm3 K)
thickness = 0.0775         # cm
C_area = heat_cap_volume * thickness
black_loss = 2 * constants.sigma * T_peak**4 * 1e-4
black_rate = black_loss / C_area
emissivity = R_cool / black_rate
assert 0 < emissivity < 1
saving_black = black_rate / (R_heat + black_rate)

# Cooling that slows as the wafer cools: ODE against temperature integral


def radiative_rate(T):
    return R_cool * (T**4 - T_cold**4) / (T_peak**4 - T_cold**4)


t_rad = quad(lambda T: weight(T) / radiative_rate(T), 600, T_peak)[0]
ode = solve_ivp(lambda t, y: [-radiative_rate(y[0]), weight(y[0])],
                (0, 15), [T_peak, 0.0], rtol=1e-8, atol=1e-9)
assert ode.success and abs(ode.y[1, -1] / t_rad - 1) < 1e-4
saving_rad = t_heat / (t_heat + t_rad)

# Lamps whose power fades as exp(-t/tau); the peak temperature is kept


def lag_time(r_h, tau):
    c = R_cool * tau
    after = quad(lambda v: weight(T_peak - c * (v - 1 + np.exp(-v))),
                 0, 900 / c, limit=300)[0] * tau
    u_off = np.log(900 / c) if np.isinf(r_h) else np.log(1 + r_h / R_cool)
    before = quad(lambda u: weight(T_peak - c * (np.exp(u) - 1 - u)),
                  0, u_off, limit=300)[0] * tau
    T_off = T_peak - c * (np.exp(u_off) - 1 - u_off)
    ramp = 0.0
    if not np.isinf(r_h):
        ramp = quad(weight, T_cold, T_off, limit=300)[0] / r_h
    return before + ramp + after, T_off, ramp


tau_test = 0.1
t_lag, T_off, ramp = lag_time(R_heat, tau_test)
ode = solve_ivp(
    lambda t, y: [(R_heat + R_cool) * np.exp(-t / tau_test) - R_cool,
                  weight(y[0])],
    (0, 8), [T_off, ramp], rtol=1e-8, atol=1e-9, max_step=0.005)
assert ode.success and abs(np.max(ode.y[0]) - T_peak) < 0.01
assert abs(ode.y[1, -1] / t_lag - 1) < 1e-4
t_lag_inf = lag_time(np.inf, tau_test)[0]
assert abs(lag_time(3000.0, tau_test)[0] / t_lag_inf - 1) < 1e-3
lag_rows = []
for tau in (0.03, 0.1):
    finite, limit = lag_time(R_heat, tau)[0], lag_time(np.inf, tau)[0]
    lag_rows.append((tau, finite, limit, 1 - limit / finite))
    assert 0 < 1 - limit / finite < saving

# Damage-enhanced diffusion during heating only (assumed mean factor)
damage = 3.0
t_damage = spike_time(R_heat, R_cool, heating_factor=damage)
saving_damage = damage / (damage + R_heat / R_cool)
assert abs(1 - t_cool / t_damage - saving_damage) < 1e-3

# High hole density: D multiplied by p/n_i, with rough n_i(T)
acceptors = 1e20


def hole_ratio(T):
    n_i = 4e16 * T**1.5 * np.exp(-0.6 / (k_ev * T))
    return (acceptors / 2 + np.sqrt(acceptors**2 / 4 + n_i**2)) / n_i


def doped_rate(T):
    return diffusivity(T) * hole_ratio(T)


t_doped = spike_time(R_heat, R_cool, rate=doped_rate)
saving_doped = 1 - spike_time(FAST, R_cool, rate=doped_rate) / t_doped
assert abs(saving_doped - saving) < 1e-3
assert abs(t_doped / t_eq - 1) > 0.05
length_doped = np.sqrt(doped_rate(T_peak) * t_doped) * 1e7

# One-sided heating: heat-flow run against R*L^2/(2*alpha)
alpha = 0.1                # cm2/s, rough hot-silicon value
delta_T = R_heat * thickness**2 / (2 * alpha)
cells = 100
dz = thickness / cells
dt_heat = thickness**2 / alpha / 50
a = alpha * dt_heat / dz**2
bands = np.zeros((3, cells))
bands[0, 1:], bands[1], bands[2, :-1] = -a, 1 + 2 * a, -a
bands[1, 0] = bands[1, -1] = 1 + a
temp = np.zeros(cells)
for _ in range(200):
    source = temp.copy()
    source[-1] += R_heat * cells * dt_heat
    temp = solve_banded((1, 1), bands, source)
assert abs((temp[-1] - temp[0]) / delta_T - 1) < 0.02
rate_nonuniform = 2 * alpha * J / thickness**2

print(f"Peak temperature: {T_peak:.0f} K; cold end: {T_cold:.0f} K")
print(f"E: {E_act:.1f} eV; D_0: {D_0:.1f} cm2/s")
print(f"Heating, cooling rates: {R_heat:.0f}, {R_cool:.0f} K/s")
print(f"x = E/(k T_p): {x_peak:.2f}")
print(f"J leading, series, full: {J_lead:.2f}, {J_series:.2f}, {J:.2f} K")
print(f"Heating, cooling parts: {t_heat:.4f}, {t_cool:.4f} s")
print(f"Equivalent time, formula: {t_eq:.4f} s")
print(f"Equivalent time, direct: {t_direct:.4f} s")
print(f"Saving, formula: {100*saving:.2f} %")
print(f"Saving, direct: {100*saving_direct:.2f} %")
for r_h in (250.0, 500.0, 1000.0, 4000.0, np.inf):
    t_row = J / r_h + t_cool
    print(f"R_h {r_h:.0f} K/s: t_eq {t_row:.4f} s, "
          f"saving {100*(1-t_row/t_eq):.2f} %")
print(f"Log sensitivity to R_h, R_c: {sens_heat:.3f}, {sens_cool:.3f}")
print(f"Saving if cooling rate doubles: {100*double_cool:.2f} %")
print(f"D at peak: {D_peak:.3e} cm2/s")
print(f"sqrt(D t_eq), now and floor: {length:.3f}, {length_floor:.3f} nm")
print(f"Saving in diffusion length: {100*(1-length_floor/length):.2f} %")
print(f"Peak gain, solved and estimate: {peak_gain:.2f}, "
      f"{gain_estimate:.2f} K")
print(f"Wafer thickness: {thickness*1e4:.0f} um")
print(f"Volume heat capacity: {heat_cap_volume:.1f} J/(cm3 K)")
print(f"Areal heat capacity: {C_area:.4f} J/(cm2 K)")
print(f"Two-face black-body loss: {black_loss:.1f} W/cm2")
print(f"Black-wafer cooling rate at peak: {black_rate:.0f} K/s")
print(f"Effective emissivity for 80 K/s: {emissivity:.2f}")
print(f"Saving with black-wafer cooling: {100*saving_black:.1f} %")
print(f"Radiative cooling part: {t_rad:.4f} s")
print(f"Saving with radiative cooling: {100*saving_rad:.2f} %")
for tau, finite, limit, part in lag_rows:
    print(f"Lamp fade {tau:.2f} s: t_eq {finite:.4f} s, "
          f"limit {limit:.4f} s, saving {100*part:.1f} %")
print(f"Assumed damage factor on heating: {damage:.1f}")
print(f"Saving with damage factor: {100*saving_damage:.1f} %")
print(f"Acceptor density: {acceptors:.1e} cm-3")
print(f"p/n_i at peak: {hole_ratio(T_peak):.1f}")
print(f"Doped t_eq: {t_doped:.4f} s; length: {length_doped:.2f} nm")
print(f"Doped saving: {100*saving_doped:.2f} %")
print(f"Thermal diffusivity: {alpha:.1f} cm2/s")
print(f"Front-back difference at 250 K/s: {delta_T:.1f} K")
print(f"Heating rate where difference equals J: {rate_nonuniform:.0f} K/s")
print("finished without a failed check")
```

Printed output:

```
Peak temperature: 1320 K; cold end: 300 K
E: 3.5 eV; D_0: 1.0 cm2/s
Heating, cooling rates: 250, 80 K/s
x = E/(k T_p): 30.77
J leading, series, full: 42.90, 40.38, 40.35 K
Heating, cooling parts: 0.1614, 0.5044 s
Equivalent time, formula: 0.6658 s
Equivalent time, direct: 0.6658 s
Saving, formula: 24.24 %
Saving, direct: 24.24 %
R_h 250 K/s: t_eq 0.6658 s, saving 0.00 %
R_h 500 K/s: t_eq 0.5851 s, saving 12.12 %
R_h 1000 K/s: t_eq 0.5448 s, saving 18.18 %
R_h 4000 K/s: t_eq 0.5145 s, saving 22.73 %
R_h inf K/s: t_eq 0.5044 s, saving 24.24 %
Log sensitivity to R_h, R_c: -0.242, -0.758
Saving if cooling rate doubles: 37.88 %
D at peak: 4.335e-14 cm2/s
sqrt(D t_eq), now and floor: 1.699, 1.479 nm
Saving in diffusion length: 12.96 %
Peak gain, solved and estimate: 11.30, 11.20 K
Wafer thickness: 775 um
Volume heat capacity: 2.2 J/(cm3 K)
Areal heat capacity: 0.1705 J/(cm2 K)
Two-face black-body loss: 34.4 W/cm2
Black-wafer cooling rate at peak: 202 K/s
Effective emissivity for 80 K/s: 0.40
Saving with black-wafer cooling: 44.7 %
Radiative cooling part: 0.5725 s
Saving with radiative cooling: 21.99 %
Lamp fade 0.03 s: t_eq 0.7207 s, limit 0.6141 s, saving 14.8 %
Lamp fade 0.10 s: t_eq 0.8405 s, limit 0.7805 s, saving 7.1 %
Assumed damage factor on heating: 3.0
Saving with damage factor: 49.0 %
Acceptor density: 1.0e+20 cm-3
p/n_i at peak: 10.3
Doped t_eq: 0.8357 s; length: 6.10 nm
Doped saving: 24.24 %
Thermal diffusivity: 0.1 cm2/s
Front-back difference at 250 K/s: 7.5 K
Heating rate where difference equals J: 1344 K/s
finished without a failed check
```
